# Antiferromagnetic Hartree-Fock gap of the half-filled Hubbard model

## 1. Two sites

Take two sites A and B joined by one bond with hopping $t>0$, a repulsion $U>0$ between opposite spins on the same site, and two electrons, one of each spin. Let the spin-up occupations be $\tfrac12+m$ on A and $\tfrac12-m$ on B, and the spin-down occupations the reverse. In Hartree-Fock theory an up electron feels $U$ times the down occupation: $U/2-Um$ on A and $U/2+Um$ on B. With $\Delta=Um$, its Hamiltonian is

$$\frac U2+\begin{pmatrix}-\Delta&-t\\-t&\Delta\end{pmatrix},\qquad \text{eigenvalues } \frac U2\pm E,\quad E=\sqrt{t^2+\Delta^2}.$$

The matrix $M$ shown squares to $E^2$, so the projector on its lower state is $\tfrac12(1-M/E)$. Its AA element is the occupation of A, $\tfrac12(1+\Delta/E)$. Hence $m=\Delta/(2E)$. Inserting $\Delta=Um$ and dividing by $\Delta\neq0$ gives

$$\frac1U=\frac1{2E}\quad\Rightarrow\quad \Delta=\sqrt{U^2/4-t^2}.$$

Order needs $U>2t$, because the levels $\pm t$ stay away from zero energy and $1/(2E)$ cannot exceed $1/(2t)$. On an infinite lattice $1/(2E)$ is replaced by an average over a band. On the chain and the square lattice the density of states does not vanish at zero energy, so the average diverges as $\Delta\to0$ and the threshold disappears. The way it diverges fixes the weak-coupling gap.

## 2. Model and mean field

The Hamiltonian is

$$H=-t\sum_{\langle ij\rangle\sigma}(c^\dagger_{i\sigma}c_{j\sigma}+\text{h.c.})+U\sum_i n_{i\uparrow}n_{i\downarrow},$$

on a chain ($d=1$) or a square lattice ($d=2$) with $N$ sites, periodic boundaries, an even number of sites $L$ in each direction, and unit lattice spacing. There is one electron per site and the temperature is zero. Energies are measured in units of $t$. The ansatz is collinear and staggered:

$$\langle n_{i\sigma}\rangle=\tfrac12+\sigma(-1)^i m,\qquad \sigma=\pm1,$$

where $(-1)^i$ alternates between neighbours. Reversing the sign of $m$ shifts the pattern by one site, so take $m\ge0$.

Each orbital has a definite spin, so $\langle c^\dagger_{i\uparrow}c_{i\downarrow}\rangle=0$ and Wick's theorem gives $\langle n_{i\uparrow}n_{i\downarrow}\rangle=\langle n_{i\uparrow}\rangle\langle n_{i\downarrow}\rangle$. Varying the energy with respect to $\langle n_{i\sigma}\rangle$ gives the potential on spin $\sigma$,

$$U\langle n_{i,-\sigma}\rangle=\frac U2-\sigma(-1)^i\Delta,\qquad \Delta=Um .$$

The sum of orbital energies counts the interaction twice. The correction per site is $-U\langle n_{i\uparrow}\rangle\langle n_{i\downarrow}\rangle=-U(\tfrac14-m^2)$.

## 3. Gap equation

Let $c_{k\sigma}=N^{-1/2}\sum_i e^{-ik\cdot R_i}c_{i\sigma}$. The hopping term becomes diagonal with

$$\varepsilon_k=-2t\sum_{\alpha=1}^d\cos k_\alpha .$$

Since $(-1)^i=e^{iQ\cdot R_i}$, with every component of $Q$ equal to $\pi$, the staggered potential couples $k$ to $k+Q$. Each cosine changes sign under this shift, so $\varepsilon_{k+Q}=-\varepsilon_k$. For each pair $(k,k+Q)$ the Hamiltonian is $U/2+h_k$ with

$$h_k=\begin{pmatrix}\varepsilon_k&-\sigma\Delta\\-\sigma\Delta&-\varepsilon_k\end{pmatrix},\qquad h_k^2=E_k^2,\quad E_k=\sqrt{\varepsilon_k^2+\Delta^2}.$$

The eigenvalues are $U/2\pm E_k$. There are $N/2$ pairs, so filling the lower band uses $N/2$ electrons of each spin, which is half filling.

The projector on the lower state is $\tfrac12(1-h_k/E_k)$. Its off-diagonal element gives

$$\langle c^\dagger_{k+Q,\sigma}c_{k\sigma}\rangle=\frac{\sigma\Delta}{2E_k}.$$

The staggered part of the occupation follows by projection:

$$\sigma m=\frac1N\sum_i(-1)^i\langle n_{i\sigma}\rangle=\frac1N\sum_k\langle c^\dagger_{k+Q,\sigma}c_{k\sigma}\rangle=\sigma\,\frac{\Delta}{2}\Big\langle\frac1{E_k}\Big\rangle .$$

The sum runs over the full Brillouin zone, and $\langle\cdots\rangle$ of a function of $k$ is its mean over that zone. No other Fourier component of the density appears, so the ansatz is self-consistent. With $m=\Delta/U$ and $\Delta\ne0$,

$$\boxed{\ \frac1U=\frac12\Big\langle\frac1{\sqrt{\varepsilon_k^2+\Delta^2}}\Big\rangle\ }$$

If the sum is restricted to the reduced zone but still divided by $N$, the factor $\tfrac12$ must be dropped, since each pair then appears once.

In the infinite lattice $\varepsilon_k=0$ occurs in the band. The smallest $E_k$ is therefore $\Delta$, and the single-particle gap is $2\Delta$.

**Existence and energy.** Define

$$e(\Delta)=-\langle E_k\rangle+\frac{\Delta^2}{U}+\frac U4 .$$

For any $\Delta$, fill the lower band and let $m(\Delta)=\tfrac\Delta2\langle1/E_k\rangle$ be the resulting order. The filled eigenvalues of $h_k$, summed over both spins, give $-\langle E_k\rangle$ per site. This equals the kinetic energy plus the staggered potential energy $-2\Delta m(\Delta)$. The energy of the determinant is thus

$$e_{\rm det}=-\langle E_k\rangle+2\Delta m(\Delta)+\frac U4-Um(\Delta)^2,$$

$$e(\Delta)-e_{\rm det}=\frac{[\Delta-Um(\Delta)]^2}{U}.$$

The two agree at self-consistency. Also

$$\frac{de}{d\Delta}=\Delta\Big(\frac2U-\Big\langle\frac1{E_k}\Big\rangle\Big).$$

In the infinite lattice $\langle1/E_k\rangle$ falls monotonically from infinity at $\Delta\to0$ (shown in section 4) to zero at $\Delta\to\infty$. The gap equation therefore has one positive solution for every $U>0$. Below it the derivative is negative, so the ordered state has lower energy than the paramagnetic one at $\Delta=0$. This does not compare it with states outside the ansatz.

**Strong coupling.** For $U\gg t$, expand $1/E_k\approx1/\Delta-\varepsilon_k^2/(2\Delta^3)$ and use $\langle\varepsilon_k^2\rangle=2dt^2$. The gap equation becomes $2\Delta/U\approx1-dt^2/\Delta^2$, and setting $\Delta\approx U/2$ in the small term gives $\Delta\approx\tfrac U2(1-4dt^2/U^2)$. The moment saturates at $m=\tfrac12$.

## 4. Why the two lattices differ

Write $|\varepsilon_k|=Ww$ with $0\le w\le1$. On the chain $W=2t$ and $w=|\cos a|$, with $a=k$. On the square lattice put $k_x=a+b$, $k_y=a-b$. Then

$$\cos k_x+\cos k_y=2\cos a\cos b,\qquad W=4t,\quad w=|\cos a\cos b|.$$

If $a$ and $b$ each run over $[0,2\pi)$, the linear map covers the zone uniformly (twice), so they may be averaged as independent uniform angles.

The probability density of $x=|\cos a|$ is $f_1(x)=\dfrac{2}{\pi\sqrt{1-x^2}}$, which tends to $2/\pi$ at small $x$. For the product of two such variables,

$$f_2(w)=\int_w^1\frac{dx}{x}f_1(x)f_1(w/x)=\frac4{\pi^2}\int_w^1\frac{dx}{x\sqrt{1-x^2}\sqrt{1-w^2/x^2}} .$$

The substitution $x\to w/x$ exchanges the parts below and above $x=\sqrt w$, so the integral is twice its upper part. There $w^2/x^2\le w$, and the last root is $1+O(w)$. Hence, for $w\to0$,

$$f_2(w)\approx\frac8{\pi^2}\int_{\sqrt w}^1\frac{dx}{x\sqrt{1-x^2}}=\frac8{\pi^2}\,\mathrm{arcosh}\frac1{\sqrt w}\approx\frac4{\pi^2}\ln\frac4w .$$

Positive and negative energies share this weight equally, so the density of states per site and spin is $\rho(\varepsilon)=f_d(|\varepsilon|/W)/(2W)$. Near $\varepsilon=0$,

$$\rho_{\rm chain}\approx\frac1{2\pi t},\qquad \rho_{\rm square}\approx\frac1{2\pi^2t}\ln\frac{16t}{|\varepsilon|}.$$

The second form is the van Hove logarithm. As a check, the fraction of states with $|\varepsilon|<0.1t$ on the square lattice is 0.06156 by counting and 0.06155 from the logarithmic form.

In $\langle1/E_k\rangle$, the gap cuts off an integral of $\rho(\varepsilon)/|\varepsilon|$ at $|\varepsilon|\sim\Delta$. A constant $\rho$ yields $\ln(1/\Delta)$, and a logarithmic $\rho$ yields $\ln^2(1/\Delta)$. Setting these proportional to $t/U$ gives exponents proportional to $t/U$ and $\sqrt{t/U}$. A sharp cutoff does not fix the prefactors: moving it from $\Delta$ to $c\Delta$ divides the predicted gap by $c$. The prefactors need the full integral.

## 5. The average at small gap

With $\delta=\Delta/W$, $\langle1/E_k\rangle=G_d(\delta)/W$ and the gap equation reads

$$\frac{2W}{U}=G_d(\delta),\qquad G_d(\delta)=\big\langle(\delta^2+w^2)^{-1/2}\big\rangle .$$

The Mellin transform $M_d(s)=\int_0^\infty\delta^{s-1}G_d(\delta)\,d\delta$ exists for $0<\mathrm{Re}\,s<1$. Substituting $\delta=w\sqrt x$ gives a beta integral:

$$\int_0^\infty\frac{\delta^{s-1}d\delta}{\sqrt{\delta^2+w^2}}=\frac{w^{s-1}}2\int_0^\infty\frac{x^{s/2-1}dx}{\sqrt{1+x}}=w^{s-1}h(s),$$

$$h(s)=\frac{\Gamma(\frac s2)\Gamma(\frac{1-s}2)}{2\sqrt\pi}.$$

The remaining average of $w^{s-1}$ factorizes over the angles. With $y=\cos^2a$, each angle contributes

$$g(s)=\frac2\pi\int_0^{\pi/2}\cos^{s-1}a\,da=\frac1\pi\int_0^1y^{s/2-1}(1-y)^{-1/2}dy=\frac{\Gamma(\frac s2)}{\sqrt\pi\,\Gamma(\frac{1+s}2)} .$$

Therefore $M_d(s)=h(s)g(s)^d$, and for $0<c<1$

$$G_d(\delta)=\frac1{2\pi i}\int_{c-i\infty}^{c+i\infty}M_d(s)\,\delta^{-s}ds .$$

On vertical lines $h$ decays as $e^{-\pi|\mathrm{Im}\,s|/2}$ times a power, and $g$ varies as a power, so the contour may be moved left. The poles met there come from $\Gamma(s/2)$, at $s=0,-2,\dots$, and have order $d+1$. The pole at $s=0$ gives the leading term. The pole at $s=-2$ gives $\delta^2$ times a polynomial of degree $d$ in $\ln\delta$.

To expand near $s=0$, write $\Gamma(\tfrac s2)=\tfrac2s\Gamma(1+\tfrac s2)$ and let $\psi=(\ln\Gamma)'$. The series for $\psi$ and $\psi'$ give

$$\psi(1)-\psi(\tfrac12)=2\sum_{n\ge0}\Big(\frac1{2n+1}-\frac1{2n+2}\Big)=2\ln2,$$

$$\psi'(1)=\frac{\pi^2}6,\qquad \psi'(\tfrac12)=4\sum_{n\ge0}\frac1{(2n+1)^2}=\frac{\pi^2}2 .$$

In $h$, the arguments of the gamma functions shift by $+s/2$ and $-s/2$. The linear term of the exponent is $\tfrac s2[\psi(1)-\psi(\tfrac12)]$, and the quadratic term is $\tfrac{s^2}8[\psi'(1)+\psi'(\tfrac12)]$. In $g$, the second gamma function stands in the denominator with shift $+s/2$, so the quadratic term has the difference $\psi'(1)-\psi'(\tfrac12)$ instead. Thus

$$h=\frac1s\exp\Big(s\ln2+\frac{\pi^2s^2}{12}+O(s^3)\Big),$$

$$g=\frac2{\pi s}\exp\Big(s\ln2-\frac{\pi^2s^2}{24}+O(s^3)\Big).$$

**Chain.** The product is $M_1\delta^{-s}=\dfrac2{\pi s^2}\exp[s\ln(4/\delta)+O(s^2)]$. The residue is the coefficient of $1/s$:

$$G_1=\frac2\pi\ln\frac4\delta+O(\delta^2\ln\tfrac1\delta).$$

**Square lattice.** The quadratic terms cancel, since $\tfrac1{12}-\tfrac2{24}=0$. Then $M_2\delta^{-s}=\dfrac4{\pi^2s^3}\exp[s\ln(8/\delta)+O(s^3)]$, and the residue takes half the square of the logarithm:

$$G_2=\frac2{\pi^2}\ln^2\frac8\delta+O(\delta^2\ln^2\tfrac1\delta).$$

Because of the cancellation, no constant is added to the squared logarithm.

## 6. Weak-coupling gaps

On the chain $2W/U=4t/U$ and $4/\delta=8t/\Delta$:

$$\frac{4t}U=\frac2\pi\ln\frac{8t}\Delta\quad\Rightarrow\quad \boxed{\Delta\simeq8t\,e^{-2\pi t/U}}$$

On the square lattice $2W/U=8t/U$ and $8/\delta=32t/\Delta$:

$$\frac{8t}U=\frac2{\pi^2}\ln^2\frac{32t}\Delta\quad\Rightarrow\quad\ln\frac{32t}\Delta=2\pi\sqrt{\frac tU}\quad\Rightarrow\quad\boxed{\Delta\simeq32t\,e^{-2\pi\sqrt{t/U}}}$$

The positive root applies because $\Delta\ll t$. The full gaps $2\Delta$ have prefactors $16t$ and $64t$.

On the chain the neglected terms change $\ln\Delta$ by $O(\delta^2\ln\tfrac1\delta)$. On the square lattice they change the squared logarithm by $O(\delta^2\ln^2\tfrac1\delta)$, and dividing by twice the logarithm gives the same order for $\ln\Delta$. The error relative to $\Delta$ is thus $O(\delta^2\ln\tfrac1\delta)$ in both cases, which is exponentially small at weak coupling.

## 7. Numerical solution

A uniform $k$ grid becomes expensive at weak coupling. At complex $k$, $1/E_k$ is singular where $\varepsilon_k=\pm i\Delta$. On the chain these points lie a distance $\kappa=\mathrm{arsinh}(\Delta/2t)$ from the real axis. The zone mean is the zeroth Fourier component of $1/E_k$. The mean over $L$ equally spaced points adds to it the components at nonzero multiples of $L$; these make up the error, and the first of them decays essentially as $e^{-\kappa L}$. Convergence thus needs $L\gg2t/\Delta$.

Small rings can mislead in two ways. If $L$ is a multiple of 4, two of the $L$ wave vectors have $\varepsilon_k=0$. They dominate as $U\to0$ and give $1/U\approx1/(L\Delta)$, a spurious gap parameter $\Delta\approx U/L$. If $L$ is even but not a multiple of 4, $\langle1/|\varepsilon_k|\rangle$ is finite and order appears above the threshold $U=2/\langle1/|\varepsilon_k|\rangle$, as on two sites.

For the infinite lattice, measure one angle from the zero of its cosine and call it $q$. With $r=\sqrt{\Delta^2+W^2\sin^2q}$,

$$\Big\langle\frac1{E_k}\Big\rangle=\frac2\pi\int_0^{\pi/2}\frac{F}{r}\,dq,\qquad F_{\rm chain}=1,\quad F_{\rm square}=\frac2\pi K(\mu),$$

where $K(\mu)=\int_0^{\pi/2}da/\sqrt{1-\mu\sin^2a}$. The second form follows from

$$\Delta^2+W^2\sin^2q\cos^2a=r^2(1-\mu\sin^2a),\qquad 1-\mu=\frac{\Delta^2}{r^2}.$$

Pass $1-\mu$ to the elliptic routine, since forming $\mu$ near 1 loses digits. The substitution $q=(\Delta/W)\sinh u$ spreads out the narrow peak at $q=0$. Solve for $\ln\Delta$ by bracketing; the monotonicity in section 3 guarantees a single root.

## 8. Worked example

At $U=t$ both exponents equal $-2\pi=-6.28319$, so the two gaps differ through their prefactors:

- Chain: $\Delta\simeq8t\,e^{-6.28319}=0.014940t$. The solved gap equation gives $0.014938t$, hence a full gap of $0.029877t$ and $m=\Delta/U=0.014938$.
- Square lattice: $\Delta\simeq32t\,e^{-6.28319}=0.059758t$. The solution is $0.059755t$, hence a full gap of $0.11951t$ and $m=0.059755$.

At $U=0.5t$ the exponents separate: $\Delta=2.79\times10^{-5}t$ on the chain and $4.43\times10^{-3}t$ on the square lattice.

The table gives the ratio of the solved $\Delta$ to the weak-coupling law.

| $U/t$ | chain | square |
|---|---|---|
| 8 | 1.029 | 1.029 |
| 4 | 0.925 | 0.9989 |
| 2 | 0.985 | 0.9992 |
| 1 | 0.99993 | 0.99995 |

Each ratio passes through 1 between $U=4t$ and $U=8t$. Close agreement in that range is a crossing, not evidence that the expansion is valid: $\delta=\Delta/W$ is not small there. At $U=8t$ the strong-coupling form gives $3.75t$ for the chain against the solved $3.754t$; for the square lattice it gives $3.5t$ against the solved $3.571t$. The strong-coupling form is thus good to about 0.1% on the chain, while on the square lattice both limits miss by 2 to 3%.

A real-space calculation with every site density free provides a separate check at $U=4t$. Started near the staggered pattern on a 24-site ring, it converges to $m=0.3845$ and a gap of $3.0759t$, in agreement with the $k$ sum. Its energy per site is $-0.4691t$, against $-0.2660t$ for the paramagnetic state. The starting point matters: from random densities the iteration often stops in states of higher energy and smaller staggered order. The program's numerical check also covers an $8\times8$ torus.

## 9. Range of validity

The derivation uses $\varepsilon_{k+Q}=-\varepsilon_k$ and a completely filled lower band with an empty upper band. Doping breaks the second condition, and the formulas above then no longer apply. Hopping $t'$ between second neighbours on the square lattice breaks the first: it adds to $\varepsilon_k$ a term proportional to $t'\cos k_x\cos k_y$, which is unchanged under $k\to k+Q$ and so shifts both eigenvalues of $h_k$ equally without changing the projector. While the lower band stays entirely filled, the gap equation (with the nearest-neighbour $\varepsilon_k$) and $m$ are unchanged. The energy comparison of section 3 does not carry over, since $t'$ lowers the paramagnetic energy; close to band overlap the gapped state need not be the lowest one. The single-particle gap, however, is at most $2\Delta-4|t'|$, because the shift varies by $4|t'|$ along the line $\varepsilon_k=0$. When $2\Delta<4|t'|$, as at weak coupling, the bands overlap and neither the gap equation nor the weak-coupling law applies.

These are mean-field gaps. A single determinant omits correlation, including quantum fluctuations in the direction of the staggered moment. In the exact ground state of the infinite chain such fluctuations destroy long-range staggered order, a known result not derived here. The chain's nonzero $m$ is therefore an artefact of the approximation, and its $\Delta$ is a Hartree-Fock reference value, not an estimate of the true gap. The exact chain has a charge gap without staggered order. The Bethe-ansatz value, quoted here without derivation, is $1.29t$ at $U=4t$ against $2\Delta=3.08t$, and $0.0050t$ at $U=t$ against $2\Delta=0.030t$.

## Table of computed values

```
Finite clusters, U = 4.0 t
chain, 24 sites:
  m: real space 0.384482, k sum 0.384482
  gap: real space 3.075855 t, 2 Delta 3.075855 t
  energy/site: HF -0.469105 t, formula -0.469105 t
  paramagnetic energy/site -0.265959 t
square, 64 sites:
  m: real space 0.345975, k sum 0.345975
  gap: real space 2.767803 t, 2 Delta 2.767803 t
  energy/site: HF -0.796842 t, formula -0.796842 t
  paramagnetic energy/site -0.582107 t
Mean of 1/sqrt(delta^2 + w^2) at delta = 0.01
  chain: quadrature 3.814205, logarithm 3.814285
  square: quadrature 9.054816, logarithm 9.054878
Fraction of states with |eps| < 0.1 t
  chain: counted 0.03184, constant DOS 0.03183
  square: counted 0.06156, log DOS 0.06155
chain: U/t, Delta/t solved, Delta/t weak law, ratio
  8.0  3.754143e+00  3.647505e+00  1.0292359
  4.0  1.537928e+00  1.663037e+00  0.9247708
  2.0  3.404305e-01  3.457113e-01  0.9847246
  1.0  1.493844e-02  1.493954e-02  0.9999263
  0.5  2.789874e-05  2.789874e-05  1.0000000
square: U/t, Delta/t solved, Delta/t weak law, ratio
  8.0  3.570998e+00  3.470485e+00  1.0289621
  4.0  1.381308e+00  1.382845e+00  0.9988881
  2.0  3.760841e-01  3.763834e-01  0.9992049
  1.0  5.975543e-02  5.975817e-02  0.9999542
  0.5  4.427012e-03  4.427014e-03  0.9999995
Main example, U = 1 t
  chain: Delta 0.014938 t, gap 0.029877 t, m 0.014938
    half mean of 1/E from zone sum 1.00000000 /t
  square: Delta 0.059755 t, gap 0.119511 t, m 0.059755
    half mean of 1/E from zone sum 1.00000000 /t
Slopes of ln Delta between U = 1 t and U = 0.5 t
  chain, against t/U: -6.28311
  square, against sqrt(t/U): -6.28308
  -2 pi = -6.28319
```
